# Emission and Absorption Noise of a Quantum Point Contact: test program

```python
"""
Non-symmetrized current noise of a point contact.

Result under test, for S(w) = integral dt exp(i w t) <dI(t) dI(0)>, per spin:
  S(w) = (e^2/h) sum_n { 2 T_n^2 g(hbar w)
                        + T_n (1-T_n) [g(hbar w + eV) + g(hbar w - eV)] },
  g(x) = x / (1 - exp(-x/kT)),   g(x) -> max(x, 0) at zero temperature.
w > 0: the conductor absorbs hbar w;  w < 0: it emits hbar |w|.
T_n: channel transmissions, V: bias, kT: thermal energy.
At kT = 0 emission vanishes for hbar|w| >= eV, while absorption stays at
its equilibrium value.

The independent side is a real-time simulation of a tight-binding chain
(units: hopping J = 1, hbar = 1, e = 1, so e^2/h = 1/(2 pi)).
"""
import numpy as np
from scipy import constants as const
from scipy.integrate import quad
from scipy.special import expit


def phase_space(x, kT):
    """Energy range open to a transition, g(x)."""
    x = np.asarray(x, dtype=float)
    if kT == 0:
        return np.maximum(x, 0.0)
    tiny = 1e-12 * kT
    safe = np.where(np.abs(x) < tiny, tiny, x)
    return -safe / np.expm1(-safe / kT)


def noise_energy(transmissions, hw, eV, kT):
    """S(w) per spin divided by e^2/h; this is an energy."""
    total = 0.0
    for T in transmissions:
        total = total + 2 * T**2 * phase_space(hw, kT)
        total = total + T * (1 - T) * (phase_space(hw + eV, kT)
                                       + phase_space(hw - eV, kT))
    return total


# ---- Test: energy integral of the occupation factors by quadrature ----
for shift in (-0.7, 0.0, 0.4, 1.3):
    for w in (-0.5, 0.8):
        kT = 0.15
        integral = quad(lambda E: expit(-(E - shift) / kT)
                        * expit((E + w) / kT), -8, 8,
                        points=[shift, -w], limit=300)[0]
        assert abs(integral - phase_space(w + shift, kT)) < 1e-7
        # zero temperature: count energies with filled start and empty end
        E = np.linspace(-4, 4, 800001)
        length = np.sum((E < shift) & (E + w > 0)) * (E[1] - E[0])
        assert abs(length - phase_space(w + shift, 0)) < 1e-4

# ---- Test: channel traces for a random unitary scattering matrix ----
rng = np.random.default_rng(4)
nch = 3
raw = rng.normal(size=(6, 6)) + 1j * rng.normal(size=(6, 6))
smat = np.linalg.qr(raw)[0]
block = {(i, j): smat[i*nch:(i+1)*nch, j*nch:(j+1)*nch]
         for i in (0, 1) for j in (0, 1)}
T_random = np.linalg.svd(block[1, 0], compute_uv=False)**2


def current_matrix(lead, i, j):
    unit = np.eye(nch) if (i == lead and j == lead) else 0
    return unit - block[lead, i].conj().T @ block[lead, j]


for i in (0, 1):
    for j in (0, 1):
        A_left = current_matrix(0, i, j)
        assert np.allclose(A_left + current_matrix(1, i, j), 0)
        trace = np.trace(A_left @ A_left.conj().T).real
        expected = (np.sum(T_random**2) if i == j
                    else np.sum(T_random * (1 - T_random)))
        assert abs(trace - expected) < 1e-12

# ---- Real-time simulation from the definition of the noise ----
n_sites = 1200
kT_chain = 0.01
wait_time = 300.0       # relaxation after the halves are joined
window_sigma = 50.0     # Gaussian time window
lags = np.arange(0, 5 * window_sigma + 0.125, 0.25)


def simulate(bias, link, next_link=1.0, site_energy=0.0, freqs=()):
    """Mean current and noise, both times 2 pi, at the linking bond."""
    half = n_sites // 2
    a, b = half - 1, half
    hop = -np.ones(n_sites - 1)
    hop[a] = -link
    hop[b] = -next_link
    H = np.diag(hop, 1) + np.diag(hop, -1)
    H[b, b] = site_energy
    C0 = np.zeros((n_sites, n_sites))
    for part, mu in ((slice(0, half), bias / 2),
                     (slice(half, n_sites), -bias / 2)):
        energy, modes = np.linalg.eigh(H[part, part])
        C0[part, part] = (modes * expit(-(energy - mu) / kT_chain)) @ modes.T
    energy, modes = np.linalg.eigh(H)
    ends = modes[[a, b], :]
    # columns a, b of the correlation matrix C(t) = U C0 U^dagger
    back = modes @ (np.exp(1j * energy * wait_time)[:, None] * ends.T)
    filled = np.exp(-1j * energy * wait_time)[:, None] * (
        modes.T @ (C0 @ back))
    current = np.array([[0, -1j * link], [1j * link, 0]])
    mean = np.trace(current @ (ends @ filled)).real
    phases = np.exp(-1j * np.outer(lags, energy))

    def evolve(columns):
        product = ends.T[:, :, None] * columns[:, None, :]
        return (phases @ product.reshape(n_sites, 4)).reshape(-1, 2, 2)

    occupied = evolve(filled)
    empty = evolve(ends.T - filled)
    hole_part = occupied.conj().transpose(0, 2, 1)
    corr = np.trace(current @ empty @ current @ hole_part, axis1=1, axis2=2)
    weight = np.exp(-lags**2 / (2 * window_sigma**2)) * (lags[1] - lags[0])
    weight[0] *= 0.5
    noise = {w: 2 * np.pi * 2 * np.sum(
        weight * np.exp(1j * w * lags) * corr).real for w in freqs}
    return 2 * np.pi * mean, noise


def smoothed_formula(T, w, bias):
    """Formula seen through the same Gaussian window."""
    u = np.linspace(-6, 6, 2401)
    p = np.exp(-u**2 / 2)
    p /= p.sum()
    return np.sum(p * noise_energy([T], w + u / window_sigma, bias, kT_chain))


link = np.sqrt(2) - 1
T_link = 4 * link**2 / (1 + link**2)**2     # band-centre transmission
bias = 0.2
freqs = (-0.3, -0.1, 0.0, 0.1, 0.3)
mean, sim = simulate(bias, link, freqs=freqs)
_, sim_eq = simulate(0.0, link, freqs=freqs)

print("CHAIN SIMULATION (energies in J, noise S*h/e^2 in J, per spin)")
print(f"link transmission = {T_link:.4f}, eV = {bias} J, kT = {kT_chain} J")
print(f"mean current I*h/e: simulated {mean:.5f} J, T*eV {T_link*bias:.5f} J")
for w in freqs:
    f = smoothed_formula(T_link, w, bias)
    print(f"hbar w = {w:+.1f} J: simulated {sim[w]:.5f}, formula {f:.5f}, "
          f"zero-bias simulated {sim_eq[w]:.5f}")
# allowance: band curvature, remaining transients, finite chain
assert abs(mean - T_link * bias) < 0.01 * T_link * bias
for w in freqs:
    for result, voltage in ((sim, bias), (sim_eq, 0.0)):
        f = smoothed_formula(T_link, w, voltage)
        assert abs(result[w] - f) < 0.001 + 0.01 * f
assert abs(sim[-0.3]) < 0.01 * sim[0.3]
assert abs(sim[0.3] - sim_eq[0.3]) < 0.003
excess_abs = sim[0.1] - sim_eq[0.1]
excess_em = sim[-0.1] - sim_eq[-0.1]
print(f"excess at 0.1 J: absorption {excess_abs:.5f}, emission {excess_em:.5f}")
assert abs(excess_abs - excess_em) < 0.002

# ---- Threshold for strongly energy-dependent transmission ----
weak, level = 0.25, 0.05


def resonant_transmission(E):
    self_energy = weak**2 * (E / 2 - 1j * np.sqrt(1 - E**2 / 4))
    gamma = -2 * self_energy.imag
    return gamma**2 / abs(E - level - 2 * self_energy)**2


def scattering_states(E):
    """Amplitudes on the two bond sites for waves from left and right."""
    root = np.sqrt(1 - E**2 / 4)
    inverse = np.zeros((len(E), 3, 3), dtype=complex)
    inverse[:, 0, 0] = inverse[:, 2, 2] = E / 2 + 1j * root
    inverse[:, 1, 1] = E - level
    inverse[:, 0, 1] = inverse[:, 1, 0] = weak
    inverse[:, 1, 2] = inverse[:, 2, 1] = weak
    green = np.linalg.inv(inverse)
    return green[:, :2, ::2] * np.sqrt(2 * root)[:, None, None]


def scattering_noise(w):
    """Noise of infinite leads from current matrix elements, smoothed."""
    E = np.linspace(-0.8, 0.8, 801)
    mu = np.array([bias / 2, -bias / 2])
    current = np.array([[0, -1j * weak], [1j * weak, 0]])
    start = scattering_states(E).conj().transpose(0, 2, 1) @ current
    filled = expit(-(E[:, None] - mu) / kT_chain)
    u = np.linspace(-5, 5, 51)
    p = np.exp(-u**2 / 2)
    p /= p.sum()
    total = 0.0
    for weight, shift in zip(p, w + u / window_sigma):
        element = start @ scattering_states(E + shift)
        empty = expit((E[:, None] + shift - mu) / kT_chain)
        rate = np.abs(element)**2 * filled[:, :, None] * empty[:, None, :]
        total += weight * rate.sum() * (E[1] - E[0])
    return total


_, res = simulate(bias, weak, weak, level, freqs)
print(f"resonant contact: T(0.05 J) = {resonant_transmission(0.05):.3f}, "
      f"T(-0.15 J) = {resonant_transmission(-0.15):.3f}")
res_theory = {w: scattering_noise(w) for w in freqs}
for w in freqs:
    print(f"resonant, hbar w = {w:+.1f} J: simulated {res[w]:.5f}, "
          f"scattering states {res_theory[w]:.5f}")
# allowance: remaining transients and finite chain
for w in freqs:
    assert abs(res[w] - res_theory[w]) < 0.0002 + 0.005 * res_theory[w]
assert abs(res[-0.3]) < 0.1 * res[-0.1]
assert res[0.3] > res[-0.1]

# ---- Worked example in SI units, spin-degenerate channels ----
e, h, kB = const.e, const.h, const.k
channels = [1.0, 0.4]
V = 40e-6
theta = 0.020
G = 2 * e**2 / h * sum(channels)
partition = sum(T * (1 - T) for T in channels)


def noise_SI(frequency, voltage, temperature):
    return 2 * e**2 / h * float(noise_energy(
        channels, h * frequency, e * voltage, kB * temperature))


print("WORKED EXAMPLE")
print(f"transmissions = {channels}, V = {V*1e6:.1f} uV")
print(f"sum T = {sum(channels):.3f}, sum T(1-T) = {partition:.3f}")
print(f"2e^2/h = {2*e**2/h:.5e} S, G = {G:.5e} S")
print(f"mean current = {G*V*1e9:.4f} nA")
print(f"threshold eV/h = {e*V/h/1e9:.4f} GHz")
print(f"kT/h at {theta*1e3:.0f} mK = {kB*theta/h/1e9:.4f} GHz")
S0 = noise_SI(0.0, V, 0)
fano = partition / sum(channels)
print(f"zero-frequency S = {S0:.4e} A^2/Hz, Fano factor = {fano:.4f}")
assert abs(S0 / (e * G * V * fano) - 1) < 1e-12
for nu in (5e9, 15e9):
    em, ab = noise_SI(-nu, V, 0), noise_SI(nu, V, 0)
    eq = noise_SI(nu, 0.0, 0)
    print(f"{nu/1e9:.0f} GHz, 0 K: emission = {em:.4e} A^2/Hz")
    print(f"{nu/1e9:.0f} GHz, 0 K: absorption = {ab:.4e} A^2/Hz")
    print(f"{nu/1e9:.0f} GHz, 0 K: zero-bias absorption = {eq:.4e} A^2/Hz")
    print(f"{nu/1e9:.0f} GHz, 0 K: excess absorption = {ab-eq:.4e} A^2/Hz")
    em_T, ab_T = noise_SI(-nu, V, theta), noise_SI(nu, V, theta)
    print(f"{nu/1e9:.0f} GHz, 20 mK: emission = {em_T:.4e} A^2/Hz")
    print(f"{nu/1e9:.0f} GHz, 20 mK: absorption = {ab_T:.4e} A^2/Hz")
    assert abs((ab - em) / (2 * G * h * nu) - 1) < 1e-10
    assert abs((ab_T - em_T) / (2 * G * h * nu) - 1) < 1e-10
assert noise_SI(-15e9, V, 0) == 0.0

gap = h * 15e9 - e * V
tail = 2 * e**2 / h * partition * gap * np.exp(-gap / (kB * theta))
print(f"(h nu - eV)/kT at 15 GHz, 20 mK = {gap/(kB*theta):.4f}")
print(f"low-temperature tail at 15 GHz = {tail:.4e} A^2/Hz")
assert abs(noise_SI(-15e9, V, theta) / tail - 1) < 1e-4

print("all good")
```

Running it gives:

```
CHAIN SIMULATION (energies in J, noise S*h/e^2 in J, per spin)
link transmission = 0.5000, eV = 0.2 J, kT = 0.01 J
mean current I*h/e: simulated 0.09995 J, T*eV 0.10000 J
hbar w = -0.3 J: simulated 0.00001, formula 0.00001, zero-bias simulated 0.00000
hbar w = -0.1 J: simulated 0.02503, formula 0.02502, zero-bias simulated 0.00002
hbar w = +0.0 J: simulated 0.05642, formula 0.05643, zero-bias simulated 0.01286
hbar w = +0.1 J: simulated 0.12492, formula 0.12502, zero-bias simulated 0.10004
hbar w = +0.3 J: simulated 0.30017, formula 0.30001, zero-bias simulated 0.30055
excess at 0.1 J: absorption 0.02488, emission 0.02501
resonant contact: T(0.05 J) = 0.999, T(-0.15 J) = 0.300
resonant, hbar w = -0.3 J: simulated 0.00000, scattering states 0.00000
resonant, hbar w = -0.1 J: simulated 0.00412, scattering states 0.00412
resonant, hbar w = +0.0 J: simulated 0.03964, scattering states 0.03964
resonant, hbar w = +0.1 J: simulated 0.20657, scattering states 0.20657
resonant, hbar w = +0.3 J: simulated 0.61697, scattering states 0.61697
WORKED EXAMPLE
transmissions = [1.0, 0.4], V = 40.0 uV
sum T = 1.400, sum T(1-T) = 0.240
2e^2/h = 7.74809e-05 S, G = 1.08473e-04 S
mean current = 4.3389 nA
threshold eV/h = 9.6720 GHz
kT/h at 20 mK = 0.4167 GHz
zero-frequency S = 1.1917e-28 A^2/Hz, Fano factor = 0.1714
5 GHz, 0 K: emission = 5.7565e-29 A^2/Hz
5 GHz, 0 K: absorption = 7.7632e-28 A^2/Hz
5 GHz, 0 K: zero-bias absorption = 7.1875e-28 A^2/Hz
5 GHz, 0 K: excess absorption = 5.7565e-29 A^2/Hz
5 GHz, 20 mK: emission = 5.7570e-29 A^2/Hz
5 GHz, 20 mK: absorption = 7.7632e-28 A^2/Hz
15 GHz, 0 K: emission = 0.0000e+00 A^2/Hz
15 GHz, 0 K: absorption = 2.1563e-27 A^2/Hz
15 GHz, 0 K: zero-bias absorption = 2.1563e-27 A^2/Hz
15 GHz, 0 K: excess absorption = 0.0000e+00 A^2/Hz
15 GHz, 20 mK: emission = 1.8393e-34 A^2/Hz
15 GHz, 20 mK: absorption = 2.1563e-27 A^2/Hz
(h nu - eV)/kT at 15 GHz, 20 mK = 12.7853
low-temperature tail at 15 GHz = 1.8393e-34 A^2/Hz
all good
```
